# Stacking-fault energies of 3C-SiC from a third-neighbour Ising chain

An extrinsic stacking fault in 3C-SiC looks like two intrinsic faults on adjacent planes, and it is tempting to give it twice the intrinsic energy. For the couplings used below, that estimate gives +2 meV per in-plane cell, while the chain energy gives −6 meV. A defect model built on the estimate would have the wrong sign for the extrinsic fault and would miss that the cubic stacking is metastable. The error comes from the coupling between the two adjacent planes, which the derivation keeps.

## Stacking as a chain of spins

Along [111], 3C-SiC is a stack of Si–C bilayers, each in one of three lateral positions A, B or C. Neighbouring bilayers never share a position. Every step from one bilayer to the next is therefore one of two kinds:

- $s_i=+1$ for A→B, B→C or C→A;
- $s_i=-1$ for the reverse steps.

The 3C crystal has all spins equal, here $+1$; its twin has all spins $-1$. Rotating any stacking by 180° about [111], through an A position, keeps A and exchanges B and C. This reverses every spin but leaves the crystal otherwise the same, so the energy cannot change. This rules out products of an odd number of spins. Keeping pair products through third neighbours, the energy of $N$ bilayers per in-plane cell is

$$E=NE_0-\sum_i\left(J_1s_is_{i+1}+J_2s_is_{i+2}+J_3s_is_{i+3}\right),$$

with each pair counted once. A positive $J_n$ favours equal spins at distance $n$. The model describes ideal, coherent planes at zero temperature, without stress or a macroscopic electric field. Four-spin products are allowed by symmetry but left out at first; their effect is worked out below.

## Which spins a fault reverses

Number the positions A, B, C as 0, 1, 2 and count modulo 3. An up spin is then a step of $+1$, a down spin a step of $-1$.

**Intrinsic fault.** Removing one bilayer from ABCABCA gives ABCBCA. Two steps of $+1$ merge into one step of $+2$, which equals $-1$ modulo 3. The spins are $++-++$: one is reversed. Slipping the upper half of the crystal by one position has the same effect, because the step across the slip plane changes from $+1$ to $+2$. The opposite slip would turn that step into 0 and place equal positions on top of each other, which is excluded.

**Extrinsic fault.** Between B and C, the one position an extra bilayer can take is A. Inserting it turns ABCAB into ABACAB, with spins $+--++$. One step of $+1$ has become two steps of $-1$, since $-2$ equals $+1$ modulo 3. Two adjacent spins are reversed. Slip on two adjacent planes gives the same pattern.

Beyond the fault the crystal is shifted as a whole. Spins record differences of position, so they do not change there. Removal and insertion alter the number of bilayers; the fault energy is therefore taken relative to 3C with the same number as the faulted crystal, and $E_0$ cancels.

## Counting broken pairs

In the uniform chain a pair at distance $n$ contributes $-J_n$. If one member is reversed, the pair contributes $+J_n$, at a cost of $2J_n$. If both are reversed, the product is unchanged and the cost is zero. With $b_n$ the number of pairs that have exactly one reversed member,

$$\Delta E=2\sum_{n=1}^{3}J_nb_n .$$

**One reversed spin.** Spin $i$ has partners $i-n$ and $i+n$ at each distance, so $b_1=b_2=b_3=2$ and

$$E_I=4(J_1+J_2+J_3).$$

**Two adjacent reversed spins.** Each has two partners at each distance, four in total. At $n=1$, two of these four are the reversed spins themselves, seen from each other. That pair is unbroken, so $b_1=2$. At $n=2$ and $n=3$ all partners are unreversed, so $b_2=b_3=4$. Hence

$$E_X=2(2J_1+4J_2+4J_3)=4(J_1+2J_2+2J_3).$$

Subtracting twice the intrinsic energy isolates the interaction:

$$E_X-2E_I=(4-8)J_1+(8-8)J_2+(8-8)J_3=-4J_1 .$$

The reason is visible in the count: $2E_I$ charges the joining pair twice, $2J_1$ each time, although it costs nothing. By the same argument two reversed spins at distance $m\le3$ interact by $-4J_m$, and beyond three steps they do not interact in this model.

The areal energies are $\gamma_I=E_I/A$ and $\gamma_X=E_X/A$. The in-plane lattice vectors have length $a$ and enclose 60°, so $A=a^2\sin60^\circ=\sqrt3a^2/2$.

## Wider faults and the twin limit

Let $m$ successive spins be reversed, and number them $1,\dots,m$. A pair at distance $n$ is broken across the left edge if spin $k$ lies in the run and its partner $k-n$ lies to the left, which requires $k\le n$. There are $\min(m,n)$ such pairs. The right edge gives as many. Pairs that jump over the whole run have two unreversed members and stay unbroken. Therefore

$$E_m=4\sum_{n=1}^{3}J_n\min(m,n).$$

This returns $E_I$ for $m=1$ and $E_X$ for $m=2$. From $m=3$ on, it stays at $4(J_1+2J_2+3J_3)$, the energy of two independent twin boundaries, each costing $2(J_1+2J_2+3J_3)$.

Two limits show what the longer couplings do. With nearest neighbours alone, every run costs $4J_1$, so the two fault energies are equal. With $J_3=0$, the extrinsic fault already has the energy of two separate twin boundaries.

The two energies have opposite signs, $E_I>0>E_X$, when

$$\frac{J_1}{2}<-(J_2+J_3)<J_1 .$$

The right inequality is $E_I>0$, the left one $E_X<0$.

## Couplings from polytype energies

The couplings can be obtained from bulk energies. Let $c_n$ be the average of $s_is_{i+n}$ over a periodic stacking. Since $c_n=1$ in 3C, the energy per bilayer relative to 3C is

$$D=\sum_nJ_n(1-c_n).$$

| Polytype | Spins | $c_1$ | $c_2$ | $c_3$ |
|---|---|---|---|---|
| 2H | $+-$ | $-1$ | $1$ | $-1$ |
| 4H | $++--$ | $0$ | $-1$ | $0$ |
| 6H | $+++---$ | $1/3$ | $-1/3$ | $-1$ |

This gives

$$D_{2H}=2J_1+2J_3,\qquad D_{4H}=J_1+2J_2+J_3,$$
$$D_{6H}=\tfrac23J_1+\tfrac43J_2+2J_3 .$$

To express a fault energy as $xD_{2H}+yD_{4H}+zD_{6H}$, match the coefficients of the couplings. For $E_I$ they must all be 4:

$$2x+y+\tfrac23z=4,\quad 2y+\tfrac43z=4,\quad 2x+y+2z=4 .$$

The third minus the first gives $\tfrac43z=0$, so $z=0$, $y=2$ and $x=1$. For $E_X$ the right-hand sides are 4, 8 and 8. The same subtraction gives $z=3$, then $y=2$ and $x=0$. Thus

$$E_I=D_{2H}+2D_{4H},\qquad E_X=2D_{4H}+3D_{6H}.$$

If each $D$ is uncertain by at most $\delta$, the fault energies are uncertain by at most $3\delta$ and $5\delta$. Energies must be entered per Si–C pair, that is, per bilayer cell, and not per atom or per polytype unit cell. Because the planes of a fault are coherent with the crystal, the polytypes should be calculated at the in-plane lattice constant of 3C. With typical elastic constants of SiC, an in-plane strain of 0.1% costs about 0.08 meV per bilayer cell, and 0.3% about 0.7 meV.

A direct calculation with one fault in a periodic cell of $N$ bilayers offers a comparison. For a repeat vector along the stacking axis without lateral shift, the spin sum must be a multiple of three. It is $N-2$ for the intrinsic and $N-4$ for the extrinsic fault, so $N=5$ and $N=7$ are possible. At these sizes, images are already out of range in this model. Elastic and electrostatic images in a real calculation can require larger cells.

## What a polytype fit cannot see

Now add $-K\sum_i s_is_{i+1}s_{i+2}s_{i+3}$ and a fourth-neighbour coupling $J_4$.

One reversed spin lies in four groups of four successive spins. Each product changes from $+1$ to $-1$ and costs $2K$, a total of $8K$. For two adjacent reversed spins, three groups contain both and are unchanged, while two contain exactly one; the cost is $4K$. The fourth-neighbour pairs add $4J_4$ and $8J_4$, by the count used for $J_2$ and $J_3$.

In 2H and 4H, every four-spin product and every fourth-neighbour product is $+1$, as in 3C, so their $D$ values do not change. In 6H both averages are $-1/3$, and $D_{6H}$ rises by $\tfrac43(K+J_4)$. The comparison is:

| | True change | Change in fitted value | Missed |
|---|---|---|---|
| $E_I$ | $8K+4J_4$ | $0$ | $8K+4J_4$ |
| $E_X$ | $4K+8J_4$ | $4K+4J_4$ | $4J_4$ |

The fitted extrinsic energy thus includes this four-spin term correctly, whereas the fitted intrinsic energy is blind to it. This holds for the product of four successive spins. A four-spin product with one gap, such as $s_is_{i+1}s_{i+2}s_{i+4}$, is missed by half in both fitted energies.

There is a reason to expect $K$ to matter whenever $J_3$ does. Suppose that two bilayers four layers apart have an extra energy $V_4$ when they occupy equal positions. The four spins between them must then sum to zero, because the possible sums are $0,\pm2,\pm4$ and zero is the one multiple of three. With $P$ the sum of the six pair products and $Q$ the product of all four spins, the expression

$$\tfrac38-\tfrac18P+\tfrac38Q$$

equals 1 for sum zero ($P=-2$, $Q=1$), and 0 for sums $\pm2$ ($P=0$, $Q=-1$) and $\pm4$ ($P=6$, $Q=1$). Multiplying by $V_4$ and comparing with the energy convention gives $J_3=V_4/8$ and $K=-3V_4/8$. Equal-position energies at two or three layers' distance involve two or three spins and contribute to neither. In this layer-pair model, then, $K=-3J_3$, and the fit misses $8K=-3V_4$ of the intrinsic energy.

## Worked example

The couplings are round model values of a size typical of SiC, not computed for the material: $J_1=2.0$, $J_2=-1.5$ and $J_3=-0.25$ meV. The in-plane lattice constant is roughly $a=0.308$ nm, giving $A=0.0822$ nm². One meV per cell corresponds to 1.950 mJ/m².

The intrinsic fault has

$$E_I=4(2.0-1.5-0.25)=1.0\ \text{meV},\qquad \gamma_I=1.95\ \text{mJ/m}^2,$$

and the extrinsic fault

$$E_X=4(2.0-3.0-0.5)=-6.0\ \text{meV},\qquad \gamma_X=-11.7\ \text{mJ/m}^2 .$$

The interaction $-4J_1=-8.0$ meV turns $2E_I=2.0$ meV into $-6.0$ meV. The sign condition is met: $-(J_2+J_3)=1.75$ meV lies between 1.0 and 2.0 meV. Two distant twin boundaries cost $4(2.0-3.0-0.75)=-7.0$ meV, so most of the gain from widening comes with the second reversed spin.

The polytype energies relative to 3C are 3.50 meV for 2H, −1.25 meV for 4H and −1.17 meV for 6H, per bilayer cell. They return the same fault energies: $3.50-2.50=1.0$ meV and $-2.50-3.50=-6.0$ meV. The intrinsic value is a small difference of larger terms. Its sign is secured against errors in the polytype energies if each is below about 0.3 meV.

A negative fault energy implies that 3C is not the lowest stacking: well-separated faults could be repeated, each lowering the energy. The converse fails: with $J_1=1$, $J_2=-0.8$ and $J_3=0.4$ meV, every single run of reversed spins costs energy, yet 4H lies 0.2 meV per bilayer cell below 3C. To find the lowest stacking, describe a chain by its last three spins, which have eight possible states. Adding a spin moves the chain between states and contributes an energy fixed by that move. A periodic stacking is a closed walk, which can be split into loops that visit no state twice and hence have at most eight steps. The walk's mean energy is a weighted mean over these loops, so at least one loop is as low. Enumerating all spin periods up to eight gives a minimum at $++--$, the 4H stacking, 1.25 meV per bilayer cell below 3C.

This does not mean that a 3C crystal transforms spontaneously. A finite patch of fault is bounded by a partial dislocation, whose line energy opposes growth while the patch is small. The chain energy gives the driving force, not the barrier or the rate.

## Size of the neglected effects

**Further couplings.** If $K=0.25$ meV, as large as $|J_3|$, it shifts $E_I$ by 2.0 meV and $E_X$ by 1.0 meV. An assumed $J_4=0.10$ meV shifts them by 0.4 and 0.8 meV. These are not upper bounds. Suppose the quoted couplings had been fitted to a crystal obeying the layer-pair model. The fit gives $J_3^{\rm fit}=(3D_{6H}-2D_{4H})/4$, which equals $J_3+K=-2J_3$ there. With $J_3^{\rm fit}=-0.25$ meV, the true $J_3$ is 0.125 meV and $K=-0.375$ meV. The intrinsic energy then becomes $1.0-3.0=-2.0$ meV, while $E_X$ stays at −6.0 meV.

**Temperature.** A vibrational mode of energy $\hbar\omega$ has free energy $\hbar\omega/2+k_BT\ln(1-e^{-\hbar\omega/k_BT})$. Differentiating with respect to $\omega$ shows that a small fractional frequency change $\eta$ alters it by

$$\eta\,\hbar\omega\left(\frac12+\frac1{e^{\hbar\omega/k_BT}-1}\right).$$

For the six modes of one bilayer cell, each set to 70 meV, and an assumed $\eta=0.1\%$, this is 0.24 meV per cell at 300 K and 0.87 meV at 1650 K. The sign follows that of $\eta$, which the chain does not determine.

**Polarization.** Let the fault be a thin layer with built-in polarization $P_0$ and susceptibility $\chi$, with no free charge to screen it. An induced polarization $p$ gives the energy density

$$u=\frac{(P_0+p)^2}{2\varepsilon_0}+\frac{p^2}{2\varepsilon_0\chi}.$$

Setting $du/dp=0$ gives $p=-\chi P_0/(1+\chi)$ and $P_0+p=P_0/(1+\chi)$. Inserting both,

$$u=\frac{P_0^2}{2\varepsilon_0}\,\frac{1+\chi}{(1+\chi)^2}=\frac{P_0^2}{2\varepsilon_0\varepsilon_r},\qquad \varepsilon_r=1+\chi .$$

With assumed values $P_0=2$ µC/cm² and $\varepsilon_r=10$, and a thickness of two bilayers, 0.503 nm, the cost is 1.14 mJ/m², or 0.58 meV per cell. Bulk polytype energies calculated at zero average field contain such a cost only in part: uniform 2H then has no internal field, while unlike layers in 4H and 6H can still carry opposite fields that average to zero.

**Stress.** Slip from an A to a B position covers one third of the long diagonal of the in-plane cell, $b=\sqrt3a/3=a/\sqrt3=0.178$ nm. A shear stress $\tau$ resolved along this slip does work $\tau b$ per area. At an assumed 100 MPa this is 17.8 mJ/m², about nine times $\gamma_I$. A stress of $\gamma_I/b=11$ MPa balances the intrinsic fault energy, if lattice friction and dislocation line tension are ignored.

## Use for real films

Polytype energy differences of a few meV per Si–C pair and the lattice constant used here are in the range usual for SiC. The small intrinsic energy is the fragile result. A 3C film on a silicon substrate must be grown below the melting point of silicon, about 1700 K, so the 1650 K used above is near the upper limit. The different lattice constants and thermal contractions of film and substrate can leave the film stressed. Only the shear resolved on a fault plane along the slip does work. A film stress equal in all in-plane directions gives none on planes parallel to a (111) surface, but it does act on inclined planes. The largest shear in the fault-forming sense is 0.31 of the film stress in compression and 0.16 in tension for a (111) film, and 0.47 in tension and 0.24 in compression for a (001) film. For slip-formed faults, a favourable resolved stress of 100 MPa changes the net areal energy from +1.95 to about −15.8 mJ/m², and a stress opposing that slip raises it by the same 17.8 mJ/m². A large opposing stress does not keep faults out, however. Three partial slips, 120° apart, produce the same fault, and a stress directly against one of them favours each of the other two with half its strength, which outweighs $\gamma_I$ above about 22 MPa. At zero stress, a four-spin term of the assumed size but negative sign, $K=-0.25$ meV, turns the intrinsic energy from 1.0 into −1.0 meV. For the extrinsic fault, also at zero stress, the shifts from $K$, $J_4$, the phonons at 1650 K and the polarization sum to about 3.3 meV even if all oppose its energy of −6.0 meV. That sum counts the phonon modes of one bilayer and the polarization of two. If the wider extrinsic fault needs three bilayers for both, the sum rises to about 5.3 meV. The negative sign survives for these assumed sizes, but with little to spare: in the three-bilayer case, further errors of about 0.15 meV in each polytype energy could use up the margin. The polarization cost grows as $P_0^2$: with $P_0=3$ µC/cm² the three-bilayer sum is already 6.4 meV, and the sign is no longer secured.

For implementation, $E_X=2D_{4H}+3D_{6H}$ is the safer use of polytype data where the product of four successive spins is the main neglected term. It still misses half of $J_4$ and can miss longer couplings in part or entirely; it misses half of $J_5$, $J_6$ and $J_7$, which the fitted intrinsic energy includes in full. Both fault energies, and the intrinsic one above all, should be checked by a direct fault calculation before their signs enter a process or device model. The numerical output below lists the main values of the worked example and the separate size estimates.

## Calculated quantities

```
Chosen couplings J1, J2, J3 (meV): 2.0 -1.5 -0.25
In-plane lattice constant, rough input: 0.308 nm
In-plane cell area: 0.08215 nm^2
Conversion of 1 meV per cell: 1.9502 mJ/m^2
2H minus 3C: 3.5000 meV per bilayer cell
4H minus 3C: -1.2500 meV per bilayer cell
6H minus 3C: -1.1667 meV per bilayer cell
Intrinsic fault: 1.000 meV per cell
Intrinsic fault: 1.950 mJ/m^2
Extrinsic fault: -6.000 meV per cell
Extrinsic fault: -11.701 mJ/m^2
Adjacent-flip interaction: -8.000 meV per cell
Two distant twin boundaries: -7.000 meV per cell
Lowest spin pattern, all periods up to 8: (1, 1, -1, -1)
Its energy minus 3C: -1.2500 meV per bilayer cell
Intrinsic energy missed by polytype fit: 4*J4 + 8*K
Extrinsic energy missed by polytype fit: 4*J4
Layer-pair model, intrinsic energy missed: -3*V4
Assumed four-spin coupling K: 0.250 meV
K shift, intrinsic: 2.000 meV per cell
K shift, extrinsic: 1.000 meV per cell
Assumed fourth-neighbour J4: 0.100 meV
J4 shift, intrinsic: 0.400 meV per cell
J4 shift, extrinsic: 0.800 meV per cell
Assumed phonon energy: 70.0 meV; modes: 6
Assumed phonon shift: 0.10 percent
Phonon term at 300 K: 0.240 meV per cell
Phonon term at 1650 K: 0.870 meV per cell
Assumed layer polarization: 2.0 uC/cm^2
Assumed relative permittivity: 10.0
Polar layer thickness, two bilayers: 0.503 nm
Depolarization energy: 1.136 mJ/m^2
Depolarization energy: 0.583 meV per cell
Partial slip length: 0.1778 nm
Assumed resolved shear stress: 100.0 MPa
Work of that stress: 17.78 mJ/m^2
Stress balancing intrinsic energy: 10.97 MPa
```
